# Adiabatic and isothermal elastic constants

## Conventions and result

- Stress $\sigma_{ij}$ is positive in tension. Strain $\varepsilon_{ij}$ is small and homogeneous. Repeated indices are summed.
- Derivatives are taken at a stress-free reference state of temperature $T$. A derivative with respect to a symmetric tensor is the symmetric coefficient in the differential.
- Energies, entropy $s$ and heat capacities are per unit reference volume, unless a factor $V$ is written out.
- $C_p$ is the heat capacity at constant stress; $C_p>0$.
- $\alpha_{ij}=(\partial\varepsilon_{ij}/\partial T)_\sigma$ is the expansion tensor, and $\alpha_V=\alpha_{ii}$.
- Superscripts or subscripts $T$ and $S$ on compliances and moduli mean isothermal and adiabatic (reversible, no heat exchanged).

**Result.**

$$S^{S}_{ijkl}=S^{T}_{ijkl}-\frac{T\,\alpha_{ij}\alpha_{kl}}{C_p}\tag{1}$$

Consequences:

- Young's modulus along a unit vector $n$: $1/E_S=1/E_T-T\alpha_n^2/C_p$, with $\alpha_n=n_i\alpha_{ij}n_j$.
- Bulk modulus: $K_S/K_T=C_p/C_V=1+\alpha_V\gamma T$, with $\gamma=\alpha_VK_T/C_V$. Here $C_V$ is taken at fixed volume under hydrostatic pressure. For isotropic and cubic solids $\alpha_V=3\alpha$.
- Shear moduli of isotropic and cubic solids: $G_S=G_T$.

## Route 1: a potential and its mixed derivatives

**Potential.** For reversible changes $du=T\,ds+\sigma_{ij}\,d\varepsilon_{ij}$. Define $g=u-Ts-\sigma_{ij}\varepsilon_{ij}$. Then

$$dg=-s\,dT-\varepsilon_{ij}\,d\sigma_{ij}.$$

Equality of the mixed second derivatives of $g$ gives

$$\left(\frac{\partial s}{\partial\sigma_{ij}}\right)_T=\left(\frac{\partial\varepsilon_{ij}}{\partial T}\right)_\sigma=\alpha_{ij}.$$

**Two differentials.** With $T$ and $\sigma$ as variables,

$$d\varepsilon_{ij}=S^T_{ijkl}\,d\sigma_{kl}+\alpha_{ij}\,dT,\tag{2}$$

$$T\,ds=C_p\,dT+T\alpha_{kl}\,d\sigma_{kl}.\tag{3}$$

**Adiabatic step.** Set $ds=0$ in (3):

$$dT=-\frac{T\alpha_{kl}}{C_p}\,d\sigma_{kl}.\tag{4}$$

Insert (4) in (2). The coefficient of $d\sigma_{kl}$ is (1).

**Young's modulus.** Load with $d\sigma_{kl}=n_kn_l\,d\sigma$ and read the strain $n_in_j\varepsilon_{ij}$. Contracting (1) with $n_in_jn_kn_l$ gives the stated law for $1/E_S$.

**Bulk modulus.** Load with $d\sigma_{kl}=-\delta_{kl}\,dp$. Since $1/K=S_{iikk}$,

$$\frac1{K_S}=\frac1{K_T}-\frac{T\alpha_V^2}{C_p}.$$

At fixed volume, the trace of (2) gives $dp=K_T\alpha_V\,dT$. Equation (3) then gives

$$C_V=C_p-T\alpha_V^2K_T.$$

Hence $K_T/K_S=1-T\alpha_V^2K_T/C_p=C_V/C_p$. Inverting,

$$\frac{K_S}{K_T}=\frac{C_p}{C_V}=1+\frac{T\alpha_V^2K_T}{C_V}=1+\alpha_V\gamma T.$$

**Shear.** Take perpendicular unit vectors $m,n$ and $d\sigma_{kl}=(m_kn_l+n_km_l)\,d\tau$. The engineering shear is $2m_in_j\varepsilon_{ij}$, so

$$\frac1{G_S}=\frac1{G_T}-\frac{4T\alpha_{mn}^2}{C_p},\qquad \alpha_{mn}=m_i\alpha_{ij}n_j.\tag{5}$$

In an isotropic or cubic solid $\alpha_{ij}=\alpha\delta_{ij}$. Then $\alpha_{mn}=0$ for each such pair, and $G_S=G_T$.

## Route 2: fluctuations of strain and enthalpy

**Ensemble.** Let a classical crystal of reference volume $V$ have energy $H(X,\varepsilon)$. $X$ stands for the remaining coordinates and all momenta, including those conjugate to the strain. Under fixed stress its Hamiltonian is

$$W=H-V\sigma_{ij}\varepsilon_{ij},$$

and states have probability density proportional to $e^{-W/k_BT}$ on a measure independent of $T$ and $\sigma$.

**Responses.** Let $A(X,\varepsilon)$ have no explicit dependence on $T$ or $\sigma$. Differentiating its normalised average gives

$$\frac{\partial\langle A\rangle}{\partial T}=\frac{\mathrm{cov}(A,W)}{k_BT^2},\qquad
\frac{\partial\langle A\rangle}{\partial\sigma_{kl}}=\frac{V\,\mathrm{cov}(A,\varepsilon_{kl})}{k_BT}.$$

With $A=\varepsilon_{ij}$:

$$S^T_{ijkl}=\frac{V\,\mathrm{cov}(\varepsilon_{ij},\varepsilon_{kl})}{k_BT},\qquad \alpha_{ij}=\frac{\mathrm{cov}(\varepsilon_{ij},W)}{k_BT^2}.\tag{6}$$

**Heat.** In a thermally isolated crystal, Hamilton's equations give $dW/dt=\partial W/\partial t$, so a slow stress change alters $\langle W\rangle$ by $-V\langle\varepsilon_{kl}\rangle d\sigma_{kl}$. Any further change of $\langle W\rangle$ is heat:

$$\delta Q=d\langle W\rangle+V\langle\varepsilon_{kl}\rangle\,d\sigma_{kl}.$$

$W$ depends explicitly on stress, so

$$\frac{\partial\langle W\rangle}{\partial\sigma_{kl}}=-V\langle\varepsilon_{kl}\rangle+\frac{V\,\mathrm{cov}(W,\varepsilon_{kl})}{k_BT}.$$

The mean-strain terms cancel:

$$\delta Q=\frac{\mathrm{var}(W)}{k_BT^2}\,dT+\frac{V\,\mathrm{cov}(W,\varepsilon_{kl})}{k_BT}\,d\sigma_{kl}.\tag{7}$$

At constant stress this identifies $VC_p=\mathrm{var}(W)/(k_BT^2)$.

**Adiabatic step.** Set $\delta Q=0$, solve for $dT$, and insert it in the change of $\langle\varepsilon_{ij}\rangle$:

$$S^S_{ijkl}=\frac{V}{k_BT}\left[\mathrm{cov}(\varepsilon_{ij},\varepsilon_{kl})-\frac{\mathrm{cov}(\varepsilon_{ij},W)\,\mathrm{cov}(W,\varepsilon_{kl})}{\mathrm{var}(W)}\right].$$

Adiabatic compliance is thus $V/(k_BT)$ times the strain covariance left after linear regression on $W$. Substituting (6) and the expression for $C_p$ turns the second term into $T\alpha_{ij}\alpha_{kl}/C_p$, which is (1).

**Scalar moduli.** Choose a fixed symmetric $a_{ij}$, load with $d\sigma_{ij}=a_{ij}\,d\lambda$, and read $e=a_{ij}\varepsilon_{ij}$. Its compliance is $J=a_{ij}S_{ijkl}a_{kl}$. Hence

$$\frac{J_S}{J_T}=1-\rho^2,\qquad \rho^2=\frac{\mathrm{cov}(e,W)^2}{\mathrm{var}(e)\,\mathrm{var}(W)}=\frac{T\alpha_e^2}{C_pJ_T},\tag{8}$$

where $\alpha_e=a_{ij}\alpha_{ij}$. By the Cauchy–Schwarz inequality $0\le\rho^2\le1$, so $J_S\le J_T$.

- $a_{ij}=n_in_j$: $J=1/E$, and (8) is the law for Young's modulus.
- $a_{ij}=\delta_{ij}$: $J=1/K$. To hold $\langle e\rangle$ fixed while heating, the load must change by $d\lambda=-\mathrm{cov}(e,W)\,dT/[VT\,\mathrm{var}(e)]$. Equation (7) then gives $C_V=C_p(1-\rho^2)$. The same factor stands in (8), so $K_S/K_T=C_p/C_V$. Moreover $1/(1-\rho^2)=1+\rho^2C_p/C_V=1+\alpha_V\gamma T$.
- $a_{ij}=m_in_j+n_im_j$ with $m\perp n$: $J=1/G$. Isotropic or cubic symmetry makes $\alpha_{ij}$ a multiple of $\delta_{ij}$, so $\alpha_e=0$, $\rho=0$ and $G_S=G_T$.

## What each route assumes

**Both routes**

- Homogeneous stress, strain and temperature.
- Small changes about a stress-free equilibrium state.
- Adiabatic loading slow enough to pass through equilibrium states.

**Route 1**

- An entropy exists and $du=T\,ds+\sigma_{ij}\,d\varepsilon_{ij}$ holds.
- $g(T,\sigma)$ is twice continuously differentiable. This supplies the link between thermal expansion and the entropy change under load.
- No microscopic model and no classical limit enters.

**Route 2**

- Classical mechanics and the constant-stress canonical distribution, with finite averages and covariances.
- After a small adiabatic step, averages are those of the same family of distributions at a shifted temperature.
- Neither an entropy function nor a mixed-derivative relation enters. The link between expansion and heat comes from the symmetry $\mathrm{cov}(\varepsilon,W)=\mathrm{cov}(W,\varepsilon)$.

## Zinc with anisotropic expansion

**Inputs.** Put $x_3$ along the hexagonal axis. In Voigt notation, the room-temperature stiffnesses listed by Blaschke are $C_{11}=$ 163.68, $C_{12}=$ 36.4, $C_{13}=$ 53, $C_{33}=$ 63.47 and $C_{44}=$ 38.79 GPa. The mean linear expansion is 30.2 ppm/K at 293 K (Kaye and Laby Online).

**Model assumptions**

- The listed stiffnesses are assumed to be isothermal and to hold at 293 K.
- The polycrystal mean is assumed to equal $(2\alpha_1+\alpha_3)/3$.
- The ratio $\alpha_3/\alpha_1$ is assumed to be 4.
- $C_p$ is assumed to be 2.8 × 10⁶ J/(m³ K).

The principal expansions of the model are $\alpha_1=$ 15.1 and $\alpha_3=$ 60.4 ppm/K.

**Isothermal compliances.** With $D=C_{33}(C_{11}+C_{12})-2C_{13}^2$,

$$S_{33}=\frac{C_{11}+C_{12}}{D},\quad S_{13}=-\frac{C_{13}}{D},\quad S_{11}\pm S_{12}=\left\{\frac{C_{33}}{D},\ \frac1{C_{11}-C_{12}}\right\},$$

the first entry belonging to the plus sign. The bulk compliance is $1/K_T=2S_{11}+2S_{12}+4S_{13}+S_{33}$.

**Shear is no longer exempt.** Take $m=(\cos\theta,0,\sin\theta)$ and $n=(-\sin\theta,0,\cos\theta)$. Then $\alpha_{mn}=(\alpha_3-\alpha_1)\sin\theta\cos\theta$, and (5) becomes

$$\frac1{G_S}=\frac1{G_T}-\frac{T(\alpha_3-\alpha_1)^2\sin^2 2\theta}{C_p}.$$

At $\theta=0$ the modulus is $C_{44}$ and is unchanged. At $\theta=45^\circ$ the isothermal value is $1/G_T=S_{11}+S_{33}-2S_{13}$, and the correction is largest.

| Modulus of the model | Isothermal (GPa) | Adiabatic (GPa) | Rise (%) |
|---|---:|---:|---:|
| $E$ along $x_1$ | 118.9 | 119.2 | 0.28 |
| $E$ along $x_3$ | 35.39 | 35.88 | 1.37 |
| $K$ | 61.56 | 65.00 | 5.58 |
| $G$ at $\theta=45^\circ$ | 19.37 | 19.45 | 0.42 |
| $G$ at $\theta=0$ | 38.79 | 38.79 | 0 |

**Which heat capacity?** The bulk ratio uses $C_V$: volume is fixed, but shape adjusts under hydrostatic pressure. Clamping every strain component instead requires $d\sigma_{ij}=-C^T_{ijkl}\alpha_{kl}\,dT$ by (2), and (3) gives

$$C_\varepsilon=C_p-T\alpha_{ij}C^T_{ijkl}\alpha_{kl}.$$

The model has $C_V=$ 2.652 × 10⁶ J/(m³ K) and $C_\varepsilon=$ 2.649 × 10⁶ J/(m³ K). Thus $C_\varepsilon<C_V<C_p$, and replacing $C_V$ by $C_\varepsilon$ would overstate $K_S/K_T$. The corresponding $\gamma$ is 2.10.

**Temperature change.** By (4), adiabatic tension of 10 MPa along $x_3$ cools the model crystal by 63.2 mK. This cooling contracts the crystal along $x_3$ and opposes the elastic extension, which is why $E_S>E_T$.